# Induced Dipole per SiO2 Unit in Silica: Linear Estimate and First Correction: a numerical check

```python
"""Mean dipole induced per SiO2 formula unit in silica.

Result under test: p = eps0 (k - 1) E / N, about 0.35 debye, where
  k = static relative permittivity, E = macroscopic field,
  N = number of formula units per volume = density * N_A / molar mass.
Also tested: local field E (k + 2)/3 for cubic point dipoles, the density
dependence of p at fixed polarizability and cubic surroundings, and formulas
that size some of the neglected effects.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad

eps0, q, hbar = c.epsilon_0, c.e, c.hbar
debye = 1e-21 / c.c
MV_cm = 1e8

# Inputs
k = 3.9
density = 2.20e3
molar_mass = (28.085 + 2 * 15.999) * 1e-3
E = 10 * MV_cm
thickness = 10e-9

# Rough typical parameters for the neglected effects
refractive_index = 1.46
breakdown = 10 * MV_cm
barrier = 3.1 * q
mass_ratio = 0.42
trapped_per_area = 1e16
modulus = 80e9
chi3 = 2e-22
ion_charge = 4 * q
morse_a = 20e9
k_temp_coeff = 1e-4
temp_rise = 100.0
k_error = 0.1

# Main estimate
N = density * c.N_A / molar_mass


def dipole(perm, field):
    return eps0 * (perm - 1) * field / N


P = eps0 * (k - 1) * E
p = dipole(k, E)
alpha = 3 * eps0 / N * (k - 1) / (k + 2)
E_local = E * (k + 2) / 3

# Number density from the mass of one formula unit
unit_mass = molar_mass * 1e3 * c.atomic_mass
assert abs(density / unit_mass / N - 1) < 1e-6
assert abs(p / debye - 0.35) < 0.005

# Coupled point dipoles: slab of square-lattice planes, field along normal.
# Each plane is summed over a disk; the rest of the plane is an integral.
layers, R = 15, 150
gx, gy = np.meshgrid(np.arange(-R, R + 1), np.arange(-R, R + 1))
rho2 = (gx**2 + gy**2).astype(float)
rho2 = rho2[rho2 <= R**2]
plane_sum = []
for z in range(layers):
    r2 = rho2 + z**2
    keep = r2 > 0
    inside = np.sum((2 * z**2 - rho2[keep]) / r2[keep]**2.5)
    outside = -2 * np.pi * R**2 / (R**2 + z**2)**1.5
    plane_sum.append(inside + outside)
index = np.arange(layers)
coupling = np.array(plane_sum)[abs(index[:, None] - index[None, :])]


def slab_response(number_density):
    """Return mid-slab dipole and local field, per unit macroscopic field."""
    # x = dipole * number_density / eps0, for unit external field
    strength = alpha * number_density / eps0
    matrix = np.eye(layers) - strength * coupling / (4 * np.pi)
    x = np.linalg.solve(matrix, strength * np.ones(layers))[layers // 2]
    macroscopic = 1 - x
    dip = x * eps0 / number_density
    return dip / macroscopic, dip / alpha / macroscopic


slab_dipole, slab_local = slab_response(N)
assert abs(slab_dipole * E / p - 1) < 2e-3
assert abs(slab_local / ((k + 2) / 3) - 1) < 2e-3
step = 0.005
up, down = slab_response(N * (1 + step))[0], slab_response(N * (1 - step))[0]
slab_exponent = np.log(up / down) / np.log((1 + step) / (1 - step))
density_exponent = (k - 1) / 3
assert abs(slab_exponent - density_exponent) < 5e-3

# Electronic and nuclear shares
p_el = dipole(refractive_index**2, E)
p_ion = p - p_el

# Fowler-Nordheim current against a numerical supply integral
m_ox = mass_ratio * c.m_e
exponent = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * hbar * q * E)
J = (q**3 * E**2 / (8 * np.pi * c.h * barrier * mass_ratio)
     * np.exp(-exponent))


def wkb_action(height):
    length = height / (q * E)

    def integrand(s):
        energy = max(height - q * E * s * length, 0.0)
        return 2 * length / hbar * np.sqrt(2 * m_ox * energy)
    return quad(integrand, 0, 1)[0]


assert abs(wkb_action(barrier) / exponent - 1) < 1e-5
depth = np.linspace(0, 1.5 * q, 401)
flux = np.array([w * np.exp(-wkb_action(barrier + w)) for w in depth])
supply = np.sum((flux[1:] + flux[:-1]) / 2 * np.diff(depth))
J_numeric = q * c.m_e / (2 * np.pi**2 * hbar**3) * supply
# The closed form linearizes the exponent in energy: a few per cent error
assert abs(J_numeric / J - 1) < 0.10
tunnel_length = barrier / (q * E)
assert tunnel_length < thickness

# Trapped sheet at mid-film, voltage fixed: finite-difference Poisson
sigma = q * trapped_per_area
field_shift = sigma / (2 * eps0 * k)
cells = 200
h = thickness / cells
laplace = (np.diag(-2 * np.ones(cells - 1))
           + np.diag(np.ones(cells - 2), 1)
           + np.diag(np.ones(cells - 2), -1))
source = np.zeros(cells - 1)
source[cells // 2 - 1] = -sigma * h / (eps0 * k)
source[0] -= E * thickness
potential = np.concatenate(
    ([E * thickness], np.linalg.solve(laplace, source), [0.0]))
fields = -np.diff(potential) / h
assert abs((fields[-1] - E) / field_shift - 1) < 1e-6
assert abs((E - fields[0]) / field_shift - 1) < 1e-6
fill_time = sigma / J

# Electrode pressure against the energy slope at fixed free charge and fixed k
pressure = eps0 * k * E**2 / 2
free_charge = eps0 * k * E


def energy_per_area(d):
    field = free_charge / (eps0 * k)
    return quad(lambda s: d * 1e9 * eps0 * k * field**2 / 2, 0, 1)[0] / 1e9


dd = 1e-3 * thickness
slope = (energy_per_area(thickness + dd)
         - energy_per_area(thickness - dd)) / (2 * dd)
assert abs(slope / pressure - 1) < 1e-6
strain = pressure / modulus

# Nonlinearity: electronic term, and atom between two opposed Morse bonds
electronic_nonlinear = chi3 * E**2 / (k - 1)
shift = p_ion / ion_charge
x = morse_a * shift
stiffening = 7 / 6 * x**2


def morse_pair(y):
    return (1 - np.exp(-y))**2 + (1 - np.exp(y))**2


dy = 1e-4
force = (morse_pair(x + dy) - morse_pair(x - dy)) / (2 * dy)
assert abs((force / (4 * x) - 1) / stiffening - 1) < 0.02

# Temperature of use and uncertainty of k, by direct recomputation
temp_change = dipole(k * (1 + k_temp_coeff * temp_rise), E) / p - 1
k_change = dipole(k + k_error, E) / p - 1


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Relative permittivity k", k)
show("Density", density / 1e3, "g/cm^3", ".2f")
show("Molar mass of SiO2", molar_mass * 1e3, "g/mol", ".3f")
show("Macroscopic field", E / MV_cm, "MV/cm")
show("Formula units per volume", N / 1e6, "cm^-3", ".4g")
show("Volume per formula unit", 1e27 / N, "nm^3", ".5f")
show("Polarization", P * 100, "uC/cm^2", ".3f")
show("Dipole per formula unit", p, "C m", ".4g")
show("Dipole per formula unit", p / debye, "debye", ".4f")
show("Equivalent shift of one charge e", p / q * 1e9, "nm", ".5f")
show("Dipole at 1 MV/cm", dipole(k, MV_cm) / debye, "debye", ".4f")
show("Local-field factor (k+2)/3", (k + 2) / 3, "", ".4f")
show("Local field", E_local / MV_cm, "MV/cm", ".2f")
show("Polarizability volume", alpha / (4 * np.pi * eps0) * 1e27,
     "nm^3", ".5f")
show("Slab calculation: dipole", slab_dipole * E / debye, "debye", ".4f")
show("Slab calculation: local-field factor", slab_local, "", ".4f")
show("Mistake, alpha times E", alpha * E / debye, "debye", ".4f")
show("Mistake, local factor used twice", p * (k + 2) / 3 / debye,
     "debye", ".4f")
show("Density exponent (k-1)/3", density_exponent, "", ".4f")
show("Slab calculation: density exponent", slab_exponent, "", ".4f")
show("Refractive index (rough)", refractive_index)
show("Electronic part of dipole", p_el / debye, "debye", ".3f")
show("Nuclear part of dipole", p_ion / debye, "debye", ".3f")
show("Film thickness", thickness * 1e9, "nm")
show("Film voltage", E * thickness, "V")
show("Breakdown field (rough)", breakdown / MV_cm, "MV/cm")
show("Field over breakdown field", E / breakdown, "", ".2f")
show("Tunnel barrier (rough)", barrier / q, "eV")
show("Tunnel mass over electron mass (rough)", mass_ratio)
show("Tunnel distance", tunnel_length * 1e9, "nm")
show("Tunnel exponent", exponent, "", ".2f")
show("Fowler-Nordheim current", J / 1e4, "A/cm^2", ".2g")
show("Numerical current over formula", J_numeric / J, "", ".3f")
show("Trapped charges (assumed)", trapped_per_area / 1e4, "cm^-2")
show("Field shift by trapped sheet", field_shift / MV_cm, "MV/cm")
show("Relative field shift", 100 * field_shift / E, "%", ".2f")
show("Time to inject that charge, no image force", fill_time * 1e6, "us", ".2g")
show("Electrode pressure", pressure / 1e6, "MPa")
show("Uniaxial modulus (rough)", modulus / 1e9, "GPa")
show("Densification by pressure", 100 * strain, "%", ".2g")
show("Density part of dipole change (cubic, fixed polarizability)", 100 * strain * density_exponent,
     "%", ".2g")
show("Third-order susceptibility (rough)", chi3, "m^2/V^2")
show("Electronic nonlinear change, nuclei clamped", 100 * electronic_nonlinear, "%", ".2g")
show("Ion charge (formal)", ion_charge / q, "e")
show("Morse range parameter (rough)", morse_a / 1e9, "nm^-1")
show("Ion displacement", shift * 1e9, "nm", ".2g")
show("Bond stiffening", 100 * stiffening, "%", ".2g")
show("Temperature coefficient of k (rough upper)", k_temp_coeff, "1/K")
show("Temperature rise", temp_rise, "K")
show("Dipole change by temperature", 100 * temp_change, "%", ".2g")
show("Uncertainty of k (assumed)", k_error)
show("Dipole change by that uncertainty", 100 * k_change, "%", ".2g")
print("OK")
```

Printed output:

```
Relative permittivity k: 3.9
Density: 2.20 g/cm^3
Molar mass of SiO2: 60.083 g/mol
Macroscopic field: 10 MV/cm
Formula units per volume: 2.205e+22 cm^-3
Volume per formula unit: 0.04535 nm^3
Polarization: 2.568 uC/cm^2
Dipole per formula unit: 1.164e-30 C m
Dipole per formula unit: 0.3491 debye
Equivalent shift of one charge e: 0.00727 nm
Dipole at 1 MV/cm: 0.0349 debye
Local-field factor (k+2)/3: 1.9667
Local field: 19.67 MV/cm
Polarizability volume: 0.00532 nm^3
Slab calculation: dipole: 0.3491 debye
Slab calculation: local-field factor: 1.9667
Mistake, alpha times E: 0.1775 debye
Mistake, local factor used twice: 0.6866 debye
Density exponent (k-1)/3: 0.9667
Slab calculation: density exponent: 0.9667
Refractive index (rough): 1.46
Electronic part of dipole: 0.136 debye
Nuclear part of dipole: 0.213 debye
Film thickness: 10 nm
Film voltage: 10 V
Breakdown field (rough): 10 MV/cm
Field over breakdown field: 1.00
Tunnel barrier (rough): 3.1 eV
Tunnel mass over electron mass (rough): 0.42
Tunnel distance: 3.1 nm
Tunnel exponent: 24.16
Fowler-Nordheim current: 0.0038 A/cm^2
Numerical current over formula: 0.962
Trapped charges (assumed): 1e+12 cm^-2
Field shift by trapped sheet: 0.232 MV/cm
Relative field shift: 2.32 %
Time to inject that charge, no image force: 42 us
Electrode pressure: 17.3 MPa
Uniaxial modulus (rough): 80 GPa
Densification by pressure: 0.022 %
Density part of dipole change (cubic, fixed polarizability): 0.021 %
Third-order susceptibility (rough): 2e-22 m^2/V^2
Electronic nonlinear change, nuclei clamped: 0.0069 %
Ion charge (formal): 4 e
Morse range parameter (rough): 20 nm^-1
Ion displacement: 0.0011 nm
Bond stiffening: 0.057 %
Temperature coefficient of k (rough upper): 0.0001 1/K
Temperature rise: 100 K
Dipole change by temperature: 1.3 %
Uncertainty of k (assumed): 0.1
Dipole change by that uncertainty: 3.4 %
OK
```
